# Integer charge transport by a moving ionic sublattice and its oxidation state: a numerical check

```python
"""
Result under test: when one ionic sublattice moves by a primitive lattice
vector and the crystal stays insulating, the path average of its Born charge
is an integer, N = core charge - 2 * (pair displacement / lattice vector).
The integer can differ between paths that are separated by a gap closure.

Chain model (eV, angstrom): V(x) = -2 A_O cos K(x-u) - 2 A_M cos Kx.
u: oxygen position; metal at 0; K = 2 pi / a; one electron pair per cell.
Core charges: oxygen 0 (its other valence electrons lumped in), metal +2.
Linear response supplies local charges without rounding or phase unwrapping.
"""
import numpy as np
from scipy import constants as sc

h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20       # eV angstrom^2
hbar = sc.hbar / sc.e * 1e15                      # eV fs
a = 4.2
K = 2 * np.pi / a
A_O, A_M = 5.0, 1.0
core_O, core_M = 0, 2
nu, nk, nx, mmax = 48, 16, 32, 6
u = np.arange(nu) * a / nu
x = np.arange(nx) * a / nx
k = -K / 2 + np.arange(nk) * K / nk
m = np.arange(-mmax, mmax + 1)
nb = len(m)
q = k[:, None] + K * m
kinetic = h2m * q[:, :, None]**2 * np.eye(nb)
difference = (m[:, None] - m[None, :]) % nx
eq = nu // 2                                      # oxygen midway between metals


def clean(value, digits=6):
    return round(float(value), digits) + 0.0


def potential(position, amp_o, amp_m):
    """Chain potential on the x grid for an array of oxygen positions."""
    position = np.atleast_1d(position)
    amp_m = np.broadcast_to(amp_m, position.shape)
    return (-2 * amp_o * np.cos(K * (x - position[:, None]))
            - 2 * amp_m[:, None] * np.cos(K * x))


def matrix(V):
    return (np.fft.fft(V, axis=-1) / nx)[:, difference]


def bands(V):
    return np.linalg.eigh(matrix(V)[:, None] + kinetic)


def path_derivative(V):
    """Derivative along a closed path sampled at the positions u."""
    n = np.fft.fftfreq(nu, 1 / nu)
    n[nu // 2] = 0
    return np.fft.ifft(1j * K * n[:, None] * np.fft.fft(V, axis=0), axis=0).real


def response(V):
    """Electron displacement per ion displacement, gaps, admixture, states."""
    E, C = bands(V)
    v = C[..., 0]
    Hu_v = np.einsum('ugh,ukh->ukg', matrix(path_derivative(V)), v)
    force = np.einsum('ukgc,ukg->ukc', C.conj(), Hu_v)[..., 1:]
    speed = np.einsum('ukgc,ukg->ukc', C.conj(), 2 * h2m * q * v)[..., 1:]
    dE = E[..., 1:] - E[..., :1]
    slope = (2 * np.imag(speed.conj() * force) / dE**2).sum(-1).mean(-1)
    gap = E[..., 1].min(1) - E[..., 0].max(1)
    admixture = (np.abs(force)**2 / dE**4).sum(-1).max()
    return slope, gap, admixture, v


def mean_velocity(wave):
    """Mean electron velocity over the zone, in angstrom per fs."""
    return np.sum(np.abs(wave)**2 * 2 * h2m * q / hbar, axis=1).mean()


# Oxygen moves: local charges, gap and path average.
V0 = potential(u, A_O, A_M)
slope_O, gap, admixture, states = response(V0)
Z_O = core_O - 2 * slope_O
N_O = Z_O.mean()
assert gap.min() > 1 and abs(N_O + 2) < 1e-5

# Closed form for the Born charge against linear response.
W = A_M + A_O * np.exp(1j * K * u)
Z_formula = core_O - 2 * A_O * (A_O + A_M * np.cos(K * u)) / np.abs(W)**2
assert np.max(np.abs(Z_O - Z_formula)) < 1e-5

# Pair centres from Berry phases against the phase of W.
following = np.roll(states, -1, axis=1)
following[:, -1] = 0
following[:, -1, :-1] = states[:, 0, 1:]
links = np.sum(states.conj() * following, axis=-1)
berry_phase = -np.angle(np.prod(links / np.abs(links), axis=1))
centre_error = np.abs(np.angle(np.exp(1j * (berry_phase - np.angle(W))))) / K
assert centre_error.max() < 1e-5

# Metal moves instead; the local charges must cancel at equal geometry.
V_metal = -2 * A_O * np.cos(K * x) - 2 * A_M * np.cos(K * (x - u[:, None]))
slope_M = response(V_metal)[0]
Z_M = core_M - 2 * slope_M
N_M = Z_M.mean()
same_geometry = (-np.arange(nu)) % nu
sum_error = np.max(np.abs(Z_O + Z_M[same_geometry]))
assert abs(N_M - 2) < 1e-5 and sum_error < 1e-5

# Equal amplitudes close the gap; a deeper metal well keeps the pair.
E_equal = bands(potential(np.array([a / 2]), A_O, A_O))[0]
gap_equal = E_equal[..., 1].min() - E_equal[..., 0].max()
A_deep = 7.0
slope_deep, gap_deep, _, _ = response(potential(u, A_O, A_deep))
N_deep = core_O - 2 * slope_deep.mean()
assert abs(gap_equal) < 1e-8
assert gap_deep.min() > 1 and abs(N_deep) < 1e-4

# Same equilibrium endpoints, but another coordinate changes the metal site.
A_path = A_M - 5 * (1 + np.cos(K * u))
slope_alt, gap_alt, _, _ = response(potential(u, A_O, A_path))
N_alt = core_O - 2 * slope_alt.mean()
assert abs(A_path[eq] - A_M) < 1e-12
assert gap_alt.min() > 1 and abs(N_alt) < 1e-4

# Direct time propagation, starting and ending at equilibrium.
# Simpson's rule integrates the velocity within each step of fixed Hamiltonian;
# at this step size its error leaves about 1e-5 e in the charge.
duration, steps = 30.0, 1500
dt = duration / steps
E, C = bands(potential(np.array([a / 2]), A_O, A_M))
psi = C[0, :, :, 0].copy()
travel = 0.0
v_start = mean_velocity(psi)
for step in range(steps):
    s = (step + 0.5) / steps
    position = a / 2 + a * (s - np.sin(2 * np.pi * s) / (2 * np.pi))
    E, C = bands(potential(np.array([position]), A_O, A_M))
    c = np.einsum('kgc,kg->kc', C[0].conj(), psi)
    half_phase = np.exp(-0.5j * E[0] * dt / hbar)
    psi_half = np.einsum('kgc,kc->kg', C[0], half_phase * c)
    psi = np.einsum('kgc,kc->kg', C[0], half_phase**2 * c)
    v_end = mean_velocity(psi)
    travel += dt * (v_start + 4 * mean_velocity(psi_half) + v_end) / 6
    v_start = v_end
N_time = core_O - 2 * travel / a
assert abs(N_time + 2) < 5e-3

# Sharper metal potential and self-consistent contact repulsion.
sharpness, repulsion = 1.0, 5.0
V_external = V0 - 2 * sharpness * np.cos(2 * K * x)
V_scf = V_external.copy()
for iteration in range(60):
    v = bands(V_scf)[1][..., 0]
    padded = np.zeros((nu, nk, nx), complex)
    padded[..., m % nx] = v
    density = 2 * np.mean(np.abs(np.fft.ifft(padded, axis=-1) * nx)**2, axis=1) / a
    V_new = V_external + repulsion * density / 2
    residual = np.max(np.abs(V_new - V_scf))
    if residual < 1e-8:
        break
    V_scf += 0.7 * (V_new - V_scf)
assert residual < 1e-7
slope_scf, gap_scf, _, _ = response(V_scf)
Z_scf = core_O - 2 * slope_scf
assert gap_scf.min() > 0.5 and abs(Z_scf.mean() + 2) < 1e-3

# Two dimensions: curved anion path around cations, Gaussian wells.
# The 7 x 7 plane-wave basis leaves a truncation error of about 2e-4 e in the
# charge along the lattice vector.
width, depth_O, depth_M = 1.0, 30.0, 5.0
n2, nt = 8, 24
g = np.arange(-3, 4) * K
G = np.array([(gx, gy) for gx in g for gy in g])
dG = G[:, None] - G[None, :]
form = -(2 * np.pi * width**2 / a**2
         * np.exp(-np.sum(dG**2, axis=-1) * width**2 / 2))
k2 = -K / 2 + np.arange(n2) * K / n2
kxy = np.array([(kx, ky) for kx in k2 for ky in k2])
q2 = kxy[:, None] + G
T2 = h2m * np.sum(q2**2, axis=-1)[:, :, None] * np.eye(len(G))
moves, gaps2 = [], []
for t in np.arange(nt) / nt:
    R = a * np.array([0.5 + t, 0.5 + 0.12 * np.sin(2 * np.pi * t)])
    dR = a * np.array([1.0, 0.24 * np.pi * np.cos(2 * np.pi * t)])
    anion = form * depth_O * np.exp(-1j * (dG @ R))
    E, C = np.linalg.eigh(T2 + anion + form * depth_M)
    v = C[..., 0]
    Hu_v = v @ (anion * (-1j * (dG @ dR))).T
    force = np.einsum('kgc,kg->kc', C.conj(), Hu_v)[:, 1:]
    dE = E[:, 1:] - E[:, :1]
    pair = []
    for axis in range(2):
        Hk_v = 2 * h2m * q2[..., axis] * v
        speed = np.einsum('kgc,kg->kc', C.conj(), Hk_v)[:, 1:]
        pair.append((2 * np.imag(speed.conj() * force) / dE**2).sum(1) / a)
    moves.append(pair)
    gaps2.append(E[:, 1].min() - E[:, 0].max())
moves = np.array(moves)                           # path point, axis, k point
total2 = moves.mean(axis=(0, 2))
slices = moves[:, 0].reshape(nt, n2, n2).mean(axis=(0, 1))
N2 = np.array([core_O, 0]) - 2 * total2
transverse_rate = np.abs(moves[:, 1].mean(axis=1)).max()
assert min(gaps2) > 0.5
assert abs(N2[0] + 2) < 0.02 and abs(N2[1]) < 0.02
assert np.max(np.abs(slices - 1)) < 0.02

# Main polarisation result and sizes of neglected effects in the ideal chain.
# The thermal factor uses its fixed gap; in a real oxide the gap narrows on
# heating and defects put levels inside it.
area = a**2 / 4                                   # rock-salt area per chain
delta_P = N_O * sc.e / (area * 1e-20) * 100
temperature, oxygen_mass = 1300.0, 16.0
ion_speed = np.sqrt(sc.k * temperature / (oxygen_mass * sc.atomic_mass))
nonadiabatic = (hbar * ion_speed * 1e-5)**2 * admixture
thermal = np.exp(-gap.min() * sc.e / (2 * sc.k * temperature))
field = 10.0                                      # MV/cm, oxide film a few nm thick, near breakdown
drop = field * 1e8 * 1e-10 * a                    # eV per cell for charge e
assert nonadiabatic < 1e-3 and thermal < 1e-6 and drop < gap.min()

print(f"Chain period: {a:.2f} angstrom")
print(f"Oxygen and metal amplitudes: {A_O:.2f}, {A_M:.2f} eV")
print(f"Core charges, oxygen and metal: {core_O:+d}, {core_M:+d} e")
print(f"Gap at equilibrium: {gap[eq]:.3f} eV")
print(f"Smallest gap on path: {gap.min():.3f} eV")
print(f"Largest gap on path: {gap.max():.3f} eV")
print(f"Oxygen Born charge at equilibrium: {Z_O[eq]:.4f} e")
print(f"Oxygen Born charge at coincidence: {Z_O[0]:.4f} e")
print(f"Path-averaged oxygen charge: {clean(N_O):.6f} e")
print(f"Path-averaged metal charge: {clean(N_M):.6f} e")
print(f"Largest local charge-sum error: {sum_error:.1e} e")
print(f"Largest closed-form charge error: {np.max(np.abs(Z_O-Z_formula)):.1e} e")
print(f"Largest Berry-centre error: {centre_error.max():.1e} angstrom")
print(f"Propagation time: {duration:.1f} fs")
print(f"Oxygen charge from time propagation: {N_time:.6f} e")
print(f"Gap at equal amplitudes, equilibrium: {abs(gap_equal):.1e} eV")
print(f"Deeper metal amplitude: {A_deep:.2f} eV")
print(f"Smallest gap with deeper metal: {gap_deep.min():.3f} eV")
print(f"Oxygen average with deeper metal: {clean(N_deep):.6f} e")
print(f"Alternative path, metal amplitude at coincidence: {A_path[0]:.2f} eV")
print(f"Alternative path, smallest gap: {gap_alt.min():.3f} eV")
print(f"Alternative path, transported oxygen charge: {clean(N_alt):.6f} e")
print(f"Added metal second-harmonic amplitude: {sharpness:.2f} eV")
print(f"Contact repulsion strength: {repulsion:.2f} eV angstrom")
print(f"Self-consistent smallest gap: {gap_scf.min():.3f} eV")
print(f"Self-consistent equilibrium Born charge: {Z_scf[eq]:.4f} e")
print(f"Self-consistent path average: {clean(Z_scf.mean()):.6f} e")
print(f"2D Gaussian width: {width:.2f} angstrom")
print(f"2D anion and cation well depths: {depth_O:.1f}, {depth_M:.1f} eV")
print(f"2D smallest gap: {min(gaps2):.3f} eV")
print(f"2D charge along lattice vector: {clean(N2[0], 5):.5f} e")
print(f"2D transverse transported charge: {clean(N2[1], 5):.5f} e")
print(f"2D largest transverse pair rate: {transverse_rate:.4f} periods per path")
print(f"2D largest k-slice integer error: {np.max(np.abs(slices-1)):.1e}")
print(f"Area per chain: {area:.3f} angstrom^2")
print(f"Transported polarisation: {delta_P:.1f} uC/cm2")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Oxygen mass used: {oxygen_mass:.1f} u")
print(f"Thermal oxygen speed, one direction: {ion_speed:.0f} m/s")
print(f"Largest nonadiabatic excited population: {nonadiabatic:.1e}")
print(f"Thermal factor exp(-gap/2kT): {thermal:.1e}")
print(f"Field in a nanometre-thin oxide film: {field:.1f} MV/cm")
print(f"Electron energy drop per cell in field: {drop:.3f} eV")
print(f"Energy drop divided by smallest gap: {drop/gap.min():.4f}")
print("verified")
```

Output:

```
Chain period: 4.20 angstrom
Oxygen and metal amplitudes: 5.00, 1.00 eV
Core charges, oxygen and metal: +0, +2 e
Gap at equilibrium: 7.591 eV
Smallest gap on path: 7.591 eV
Largest gap on path: 10.746 eV
Oxygen Born charge at equilibrium: -2.5000 e
Oxygen Born charge at coincidence: -1.6667 e
Path-averaged oxygen charge: -2.000000 e
Path-averaged metal charge: 2.000000 e
Largest local charge-sum error: 1.2e-13 e
Largest closed-form charge error: 9.9e-14 e
Largest Berry-centre error: 3.0e-16 angstrom
Propagation time: 30.0 fs
Oxygen charge from time propagation: -2.000011 e
Gap at equal amplitudes, equilibrium: 4.4e-14 eV
Deeper metal amplitude: 7.00 eV
Smallest gap with deeper metal: 3.946 eV
Oxygen average with deeper metal: 0.000000 e
Alternative path, metal amplitude at coincidence: -9.00 eV
Alternative path, smallest gap: 7.591 eV
Alternative path, transported oxygen charge: 0.000000 e
Added metal second-harmonic amplitude: 1.00 eV
Contact repulsion strength: 5.00 eV angstrom
Self-consistent smallest gap: 6.593 eV
Self-consistent equilibrium Born charge: -2.0846 e
Self-consistent path average: -2.000000 e
2D Gaussian width: 1.00 angstrom
2D anion and cation well depths: 30.0, 5.0 eV
2D smallest gap: 7.788 eV
2D charge along lattice vector: -1.99984 e
2D transverse transported charge: 0.00001 e
2D largest transverse pair rate: 0.8924 periods per path
2D largest k-slice integer error: 8.1e-05
Area per chain: 4.410 angstrom^2
Transported polarisation: -726.6 uC/cm2
Temperature of use: 1300 K
Oxygen mass used: 16.0 u
Thermal oxygen speed, one direction: 822 m/s
Largest nonadiabatic excited population: 5.4e-07
Thermal factor exp(-gap/2kT): 1.9e-15
Field in a nanometre-thin oxide film: 10.0 MV/cm
Electron energy drop per cell in field: 0.420 eV
Energy drop divided by smallest gap: 0.0553
verified
```
